# Steady Current Through One Oxide Trap and Its Optimal Depth, part 2

Electrons tunnel from a left electrode to a right one through a single trap in an oxide layer, $0<z<L$. We seek the depth $x$, the trap's distance from the left electrode, that gives the largest current.

The algebra uses atomic units, $\hbar=m_e=e=1$, with energies measured from the trap level. The oxide has mass $m$ and a barrier of height $\phi$ above that level, so the decay constant is $\kappa=\sqrt{2m\phi}$; at energy $E$ it is $\kappa_E$. Electrode $j$ ($L$ or $R$) has mass 1. In it, an electron at the trap level has kinetic energy $E_j$ and speed $v_j=\sqrt{2E_j}$.

Unless lifted by name, these assumptions hold: tunnelling is elastic, motion is one-dimensional, the voltage does not tilt the barrier, and the trap is several decay lengths from each electrode.

The escape rates into empty electrodes are

$$\Gamma_L=Ae^{-2\kappa x},\qquad \Gamma_R=Be^{-2\kappa(L-x)},$$

with $A=4\kappa v_L/(1+mE_L/\phi)$ and the corresponding expression for $B$. These prefactors come from matching the wave at each electrode. The level width is $\Gamma_L+\Gamma_R$.

Electrode states at the trap level are filled with probability $f_j$; full bias means $f_L=1$ and $f_R=0$. The trap holds at most one electron, in one of $g$ equivalent states: $g=2$ for spin, $g=1$ without it. The current, in electrons per unit time from left to right, is

$$I=\frac{g\,\Gamma_L\Gamma_R\,(f_L-f_R)}{s_L\Gamma_L+s_R\Gamma_R},\qquad s_j=1+(g-1)f_j .$$

For $g=1$ at full bias, the optimum is

$$x_0=\frac L2+\frac{1}{4\kappa}\ln\frac AB .$$

A separate calculation, which propagated waves through barrier and trap without the rate formulas, agreed closely with this optimum, the level width and the spinless current. It used $L=4$ nm, $\phi=2$ eV, $m=0.2$, $E_L=5$ eV and $E_R=1$ eV.

### The optimal depth

Divide numerator and denominator by $\Gamma_L\Gamma_R$:

$$I=\frac{g\,(f_L-f_R)}{s_L/\Gamma_R+s_R/\Gamma_L}.$$

With the occupations held fixed, the two terms below are again exponentials in $x$ with a constant product. Their sum is least when they are equal, which is the condition

$$s_L\Gamma_L=s_R\Gamma_R .$$

Inserting the exponentials and taking logarithms gives $\ln(s_LA)-2\kappa x=\ln(s_RB)-2\kappa L+2\kappa x$, and so

$$x^*=\frac L2+\frac1{4\kappa}\ln\frac{s_LA}{s_RB}.$$

At full bias with spin, $s_L=2$ and $s_R=1$. The condition becomes $2\Gamma_L=\Gamma_R$: total entry rate equals exit rate. For equal electrodes the optimum lies $\ln2/(4\kappa)$ beyond the middle, towards the exit. Two spins make entry easier, so the trap can afford to sit farther from the source.

At small bias $f_L\approx f_R$, the factors $s_L$ and $s_R$ cancel, and equal electrodes again favour the middle. The same happens if two electrons can occupy the trap without repelling each other. Each spin is then a separate $g=1$ channel, and the current is twice the one-state current with an unchanged optimum. The spin shift therefore depends on single occupation as well as on bias. Its direction depends on which charge states take part. If the trap cycles between one and two electrons, only the opposite spin can enter while either electron can leave. The full-bias condition is then $\Gamma_L=2\Gamma_R$, and for equal electrodes the optimum lies $\ln2/(4\kappa)$ before the middle, towards the source.

At $x^*$ both terms in the denominator equal $\sqrt{s_Ls_R/(AB)}\,e^{\kappa L}$. For $g=2$ the profile is

$$I(x)=\frac{I_{\max}}{\cosh[2\kappa(x-x^*)]},\qquad I_{\max}=(f_L-f_R)\sqrt{\frac{AB}{s_Ls_R}}\;e^{-\kappa L}.$$

Half the maximum is reached where the hyperbolic cosine equals 2, so the full width is $\text{arccosh}(2)/\kappa$. Thickness controls the height of the peak but not its width.

### A cell in the regime of TiN/HfO$_2$/TiN

The example takes rough typical values for a resistive-memory cell: $L=4$ nm, $\phi=2$ eV, $m=0.2$, and $E_L=E_R=5$ eV. The bias is 0.2 V at 300 K, with the trap level midway between the two Fermi levels. The output labels $E_L$ and $E_R$ as Fermi energies; the offset of 0.1 eV between each Fermi level and the trap level is neglected in these rough values.

In these units $\kappa=3.24$ nm$^{-1}$ and $\kappa L=12.96$. The ratio $mE_L/\phi$ is $0.2\times5/2=0.5$, and the prefactor is $A=B=1.15\times10^{16}$ s$^{-1}$. The trap level lies 0.1 eV below the left Fermi level, and $kT=0.02585$ eV, so

$$f_L=\frac1{1+e^{-0.1/0.02585}}=0.9795,\qquad f_R=1-f_L=0.0205 .$$

The shift from the middle is

$$x^*-\frac L2=\frac{\ln(1.9795/1.0205)}{4\times3.24\ \text{nm}^{-1}}=0.051\ \text{nm},$$

close to the full-bias limit of 0.053 nm. The optimal depth is therefore 2.05 nm, or 20.5 angstrom. There $\Gamma_L=1.93\times10^{10}$ s$^{-1}$ and $\Gamma_R=3.75\times10^{10}$ s$^{-1}$. The products $s_L\Gamma_L$ and $s_R\Gamma_R$ are both $3.83\times10^{10}$ s$^{-1}$, as required. The current is

$$I_{\max}=e\,\frac{2\,(1.93)(3.75)(0.959)\times10^{20}}{7.66\times10^{10}}\ \text{s}^{-1}\approx2.9\ \text{nA}.$$

A trap in the middle carries 2.76 nA, about 5 percent less than the maximum, so the spin shift matters little for the size of the current. The full width at half maximum is 0.41 nm. A trap at 1 nm carries about 0.0064 nA: it fills readily but empties slowly. Its level width there, about 0.012 eV, is nearly half of $kT$, so taking each occupation at one energy makes this figure good only to several percent.

The level width at the optimum, $3.7\times10^{-5}$ eV, is far below $kT$, so each occupation can be taken at one energy. A numerical steady state of the three trap states (empty, spin up, spin down) tested the spin formula at $0.3L$, $0.5L$ and $0.7L$. The relative differences were below $10^{-8}$. This tests the algebra, whereas the wave calculation of the first half tests the tunnelling rates.

### Lifting the flat barrier

A voltage tilts the barrier. Let $V$ be the voltage expressed as an energy and $F=V/L$ the slope. If the trap level follows the local oxide band edge, an electron at that level sees a barrier $\phi+Fu$ at distance $u$ to the left and $\phi-Fu$ to the right. For a weak slope, $\kappa$ times distance is replaced by the integral of the local decay constant. Expanding the square root to first order in $F$ gives

$$S_L\approx\kappa\left[x+\frac{Fx^2}{4\phi}\right],\qquad S_R\approx\kappa\left[(L-x)-\frac{F(L-x)^2}{4\phi}\right].$$

We keep the prefactors and occupations fixed and minimize $s_Re^{2S_L}/A+s_Le^{2S_R}/B$. Setting its derivative to zero gives

$$\frac{s_R}{A}S_L'e^{2S_L}=\frac{s_L}{B}|S_R'|e^{2S_R},$$

where $S_L'=\kappa(1+Fx/2\phi)$ and $|S_R'|=\kappa[1-F(L-x)/2\phi]$. The logarithm of this condition is

$$2(S_L-S_R)=\ln\frac{s_LA}{s_RB}+\ln\frac{|S_R'|}{S_L'} .$$

To first order the last logarithm is $-FL/2\phi=-V/2\phi$. On the left side, the tilt contributes $2\kappa F[x^2+(L-x)^2]/4\phi$. Near the middle the square bracket is $L^2/2$, so this contribution is $\kappa VL/4\phi$. The flat part of the left side is $4\kappa(x-L/2)$. Solving for $x$, the tilt moves the optimum by

$$\delta x\approx-\frac V\phi\left(\frac L{16}+\frac1{8\kappa}\right).$$

The sign is negative because the barrier on the entry side is now higher, and the trap must move towards the source to compensate.

For the example, $\delta x=-0.1\times(0.25+0.0386)=-0.029$ nm. A numerical optimum that keeps the full square roots and lets the occupations follow the trap level moves by $-0.030$ nm, which tests the estimate. Tilt thus removes more than half of the spin shift and leaves the optimum near 2.02 nm. Equating $|\delta x|$ to $\ln2/(4\kappa)$ gives $V=\phi\ln2/(\kappa L/4+1/2)$, about 0.37 eV here. Extrapolated to that bias, the first-order estimate returns the optimum to the middle.

### Spreading in three dimensions

A real trap emits in all directions. Its zero-range bound state is $\sqrt{\kappa/2\pi}\,e^{-\kappa r}/r$. The function $u=e^{-\kappa r}/r$ obeys $(\nabla^2-\kappa^2)u=-4\pi\delta(\mathbf r)$. For a transverse wavenumber $q$ this becomes a one-dimensional equation with decay constant $\kappa_q=\sqrt{\kappa^2+q^2}$, whose solution at distance $d$ is $(2\pi/\kappa_q)e^{-\kappa_qd}$.

Square this, multiply by $\kappa/2\pi$, and sum over $q$ with $2\pi q\,dq/(2\pi)^2$. The weight is $\kappa\,q\,dq\,e^{-2\kappa_qd}/\kappa_q^2$, where the one-dimensional trap has $\kappa e^{-2\kappa d}$. If the electrode matching factor is held constant, $q\,dq=\kappa_q\,d\kappa_q$ gives the ratio of rates

$$\frac{\Gamma_{3D}}{\Gamma_{1D}}\approx\int_\kappa^\infty\frac{ds}{s}\,e^{-2(s-\kappa)d}\approx\frac1{2\kappa d}.$$

The last step sets $s\approx\kappa$ in the denominator, which is valid for $2\kappa d\gg1$. At $d=2$ nm the ratio is about $1/13$. The numerical integration, with the matching factor varying, multiplies the maximum current by 0.075 and moves the optimum by $-0.003$ nm.

### Lattice relaxation

The largest reduction found here comes from the lattice. Let $Q$ be a classical lattice coordinate with stiffness $K$. The energy is $KQ^2/2$ with the trap empty and $K(Q-Q_0)^2/2$ with it full, where the relaxed trap level is zero. Their difference, the energy an arriving electron must have, is $\lambda-KQ_0Q$, with relaxation energy $\lambda=KQ_0^2/2$. In the empty trap $Q$ has mean zero and variance $kT/K$. The required energy thus has mean $\lambda$ and variance $K^2Q_0^2\,kT/K=2\lambda kT$. In the full trap $Q$ is centred on $Q_0$, so a departing electron has mean energy $\lambda-2\lambda=-\lambda$, with the same variance.

With $D(E)$ a centred Gaussian of that variance and $\mu$ the electrode's Fermi level, the occupation factors become

$$f_{\rm in}=\int f(E-\mu)D(E-\lambda)\,dE,\qquad f_{\rm out}=\int[1-f(E-\mu)]D(E+\lambda)\,dE .$$

For the rough value $\lambda=1$ eV, with the tunnelling exponents held at the trap level, the current is multiplied by $5.5\times10^{-5}$. Few electrons find the lattice in a configuration that lets them enter at an available energy.

The estimate keeps the assumption of single occupation, which relaxation makes harder to satisfy. With $n$ electrons in the trap, the lattice energy is $KQ^2/2+n(\lambda-KQ_0Q)$, whose minimum is $n\lambda-n^2\lambda$. This is zero for one electron and $-2\lambda$ for two. The repulsion between two electrons must therefore exceed $2\lambda+V/2$ by several $kT$, where $V/2$ is the height of the left Fermi level above the trap level. For $\lambda=1$ eV and the present bias, that means more than 2.1 eV.

The optimum does not move in this estimate, and the reason can be shown. The Gaussians satisfy $D(E-\lambda)=e^{E/kT}D(E+\lambda)$, so $f_{\rm in}/f_{\rm out}=e^{\mu/kT}$, the same ratio as $f/(1-f)$. Replacing $E$ by $-E$ shows that $f_{\rm in}$ at $\mu$ equals $f_{\rm out}$ at $-\mu$. With Fermi levels at $\pm0.1$ eV, all four factors are therefore the elastic ones times one common number. That number scales the current and cancels from the condition for $x^*$.

This cancellation requires the tunnelling exponents to stay fixed. In fact most electrons enter near the left Fermi level, $V/2$ above the midpoint, and leave near the right one, $V/2$ below it, where $V$ is again the voltage expressed as an energy. Entry then meets a lower barrier than exit. With $\kappa_E\approx\kappa(1-E/2\phi)$, the two exponents balance at a depth larger by about $VL/8\phi=0.05$ nm.

### Set beside a real cell

An HfO$_2$ layer a few nanometres thick between TiN electrodes is a real memory structure, and a barrier near 2 eV is a plausible rough value. The flat barrier and the single isolated trap are idealizations, and a cell with a conducting filament is a different system. Of the assumptions examined here, elastic tunnelling is the one whose failure moves the number most if the relaxation energy is near 1 eV; a much smaller relaxation energy would make the reduction far weaker. If the relaxation and spreading factors simply multiply, the 2.9 nA falls to about $1.2\times10^{-5}$ nA. The elastic value is a result of the model, not a prediction for a device.

Direct tunnelling is then no longer negligible. Through a cell 100 nm square, the estimate is $2.0\times10^{-4}$ nA. That is far below the elastic trap current but more than ten times the reduced one found with a classical lattice. Vibrations whose quanta exceed $kT$ make the reduction weaker and narrow this margin. Whether one trap dominates a cell thus depends on relaxation and area, and many traps that do not influence one another would add their currents.

The rough inputs matter as well, because mass, barrier height and thickness all enter an exponent. A 10 percent larger mass multiplies the current by 0.53 through the exponent alone. A 50 percent larger mass multiplies it by $e^{-\kappa L(\sqrt{1.5}-1)}\approx0.05$, a stronger reduction than spreading gives. The image force, with a rough optical permittivity of 4, lowers the barrier by 0.06 eV midway through the oxide. Applying that lowering throughout raises the current by a factor 1.23, again through the exponent alone; the stronger lowering near the electrodes is left out, so this factor is an underestimate. At 358 K, with changes in the electrode occupations alone, the maximum is 2.8 nA and the optimum stays at 2.05 nm. This slight fall belongs to the elastic model. With classical relaxation at $\lambda=1$ eV the current rises on heating, because a hotter lattice more often reaches a configuration that lets an electron through. The field is 0.5 MV/cm, a tenth of a rough breakdown field of 5 MV/cm.

Spreading and relaxation greatly lower the peak. Spreading hardly moves it. Tilt moves it towards the source by less than a tenth of its width, and the different energies of entry and exit under relaxation move it the other way by about an eighth of its width. These shifts were found one at a time and do not simply add. In a tilted barrier the trap level changes with depth, and under relaxation the entry and exit factors depend exponentially on that level, with a slope of about $F(\lambda-V/2)/(2\lambda kT)\approx0.9$ nm$^{-1}$ that works against $2\kappa=6.5$ nm$^{-1}$. With tilt and relaxation together the peak is therefore about 15 percent wider, and the net shift from the middle grows in a similar proportion. The numerical output below holds the tunnelling exponents fixed under relaxation, so the shift it lists for that effect is essentially zero.

## Values computed for the example and the checks

```
INPUTS (rough typical values)
oxide thickness: 4 nm
barrier above trap level: 2 eV
oxide mass / electron mass: 0.2
electrode Fermi energy above band bottom: 5 eV
bias: 0.2 V
temperature: 300 K
TESTS, unequal electrodes (Fermi energies 5 and 1 eV)
largest relative error of level width: 0.00097
largest relative error of current: 0.0031
optimum from wave propagation: 2.038 nm
optimum from spinless formula: 2.038 nm
WORKED EXAMPLE, equal electrodes
kappa: 3.24 1/nm
kappa times thickness: 12.96
escape prefactor A = B: 1.146e+16 1/s
occupation f_L: 0.9795
occupation f_R: 0.02047
shift of optimum from middle: 0.0511 nm
full-bias limit ln2/(4 kappa): 0.0535 nm
optimal depth x*: 2.051 nm
optimal depth x*, converted: 20.51 angstrom
Gamma_L at x*: 1.934e+10 1/s
Gamma_R at x*: 3.752e+10 1/s
level width at x*: 3.74e-05 eV
thermal energy kT: 0.02585 eV
maximum current: 2.912 nA
current for trap in the middle: 2.76 nA
current for trap at 1 nm: 0.006413 nA
full width at half maximum: 0.4064 nm
NEGLECTED EFFECTS
tilt: shift of optimum: -0.0297 nm
tilt: first-order estimate: -0.0289 nm
3D spreading: current factor: 0.0748
3D spreading: shift of optimum: -0.0033 nm
relaxation energy (rough): 1 eV
relaxation: current factor: 5.5e-05
relaxation: shift of optimum: -6.2e-08 nm
optical permittivity (rough): 4
image force: mid-oxide lowering: 0.0624 eV
image force: current factor, exponent only: 1.23
mass 10 percent larger: factor, exponent only: 0.531
cell side for direct tunnelling: 100 nm
direct current through whole cell: 0.000198 nA
hot operation temperature: 358 K
hot: optimal depth: 2.049 nm
hot: maximum current: 2.797 nA
oxide field: 0.5 MV/cm
breakdown field (rough): 5 MV/cm
```
